# Resolving Film-Thickness Order from Two Ellipsometric Wavelengths: verification in Python

```python
"""Thickness order of a transparent film from two-colour ellipsometry.

Result under test: one colour gives thickness modulo D = pi*hbar*c/(E*q),
q = sqrt(n^2 - sin^2(angle)).  With candidate errors bounded by e1, e2, the
pair of orders is unique in every window [0, W] with W < R, where
R = min max(k1*D1 - 2*e1, k2*D2 - 2*e2) over positive integers k1, k2 with
|k1*D1 - k2*D2| <= 2*(e1 + e2), provided D1, D2 > 2*(e1 + e2).

Symbols: E photon energy (eV), n film index, eps permittivity, X = exp(2i*phase)
of one pass down and up the film, rho = r_p/r_s = tan(Psi)*exp(i*Delta).
Time factor exp(-i*omega*t); lengths in angstrom.
"""
import math
import numpy as np
from scipy import constants as sc

HBARC = sc.hbar * sc.c / sc.e * 1e10          # eV angstrom
ANGLE = math.radians(70.0)
ENERGY = [1.96, 2.33]                         # eV
INDEX = [2.30, 2.35]                          # rough values for CeO2
SUBSTRATE = [3.88 + 0.02j, 4.15 + 0.04j]      # rough values for silicon
D_PSI, D_DELTA = math.radians(0.05), math.radians(0.10)   # error bounds
D_INDEX = 0.003                               # bound on film index error
TRUE_D = 5200.0
rng = np.random.default_rng(7)


def q_of(n, angle=ANGLE):
    return np.sqrt(n**2 - math.sin(angle)**2 + 0j)


Q = [q_of(n).real for n in INDEX]
PERIOD = [math.pi * HBARC / (E * q) for E, q in zip(ENERGY, Q)]


def reflect(energy, angle, layers, n_sub):
    """r_p, r_s from transfer of tangential fields; layers from top down."""
    result = []
    for pol in "ps":
        q = q_of(n_sub, angle)
        B, C = 1.0, (n_sub**2 / q if pol == "p" else q)
        for n, thick in reversed(layers):
            q = q_of(n, angle)
            eta = n**2 / q if pol == "p" else q
            ph = energy / HBARC * q * thick
            B, C = (np.cos(ph) * B - 1j * np.sin(ph) * C / eta,
                    np.cos(ph) * C - 1j * np.sin(ph) * eta * B)
        c0 = math.cos(angle)
        eta0 = 1 / c0 if pol == "p" else c0
        r = (eta0 * B - C) / (eta0 * B + C)
        result.append(-r if pol == "p" else r)
    return result


def film_rho(i, thick, n_film):
    rp, rs = reflect(ENERGY[i], ANGLE, [(n_film, thick)], SUBSTRATE[i])
    return rp / rs


def solve_X(rho, i):
    """Root X nearest the unit circle, and the other root (nominal indices)."""
    c0, qf, qs = math.cos(ANGLE), Q[i], q_of(SUBSTRATE[i])
    ef, es = INDEX[i]**2, SUBSTRATE[i]**2
    ap, as_ = (ef*c0 - qf) / (ef*c0 + qf), (c0 - qf) / (c0 + qf)
    bp, bs = (es*qf - ef*qs) / (es*qf + ef*qs), (qf - qs) / (qf + qs)
    k2 = bp * bs * (rho * ap - as_)
    k1 = rho * (bs + ap * as_ * bp) - (bp + ap * as_ * bs)
    k0 = rho * as_ - ap
    root = np.sqrt(k1**2 - 4 * k2 * k0 + 0j)
    u, v = (-k1 + root) / (2 * k2), (-k1 - root) / (2 * k2)
    first = np.abs(np.log(np.abs(u))) < np.abs(np.log(np.abs(v)))
    return np.where(first, u, v), np.where(first, v, u)


def offset(rho, i):
    X = solve_X(rho, i)[0]
    return np.mod(np.angle(X), 2 * math.pi) * PERIOD[i] / (2 * math.pi)


def wrap(u, period):
    return np.mod(u + period / 2, period) - period / 2


def unique_range(D, e):
    """R and the order slips (k1, k2) that set it; zero if no guarantee."""
    gap = 2 * (e[0] + e[1])
    if min(D) <= gap:
        return 0.0, (0, 0)
    best, slips, k1 = math.inf, (0, 0), 1
    while k1 * D[0] - 2 * e[0] <= best:
        base = int(k1 * D[0] // D[1])
        for k2 in range(max(1, base - 1), base + 3):
            if abs(k1 * D[0] - k2 * D[1]) <= gap:
                sep = max(k1 * D[0] - 2 * e[0], k2 * D[1] - 2 * e[1])
                if sep < best:
                    best, slips = sep, (k1, k2)
        k1 += 1
    return best, slips


def resolve(x, D, e, window):
    """Accepted (m1, m2, low, high) by merging two sorted interval lists."""
    lists = []
    for xi, Di, ei in zip(x, D, e):
        m_low = math.ceil((-ei - xi) / Di)
        m_high = math.floor((window + ei - xi) / Di)
        lists.append([(max(0, xi + m*Di - ei), min(window, xi + m*Di + ei), m)
                      for m in range(m_low, m_high + 1)])
    i = j = 0
    accepted = []
    while i < len(lists[0]) and j < len(lists[1]):
        a, b = lists[0][i], lists[1][j]
        low, high = max(a[0], b[0]), min(a[1], b[1])
        if low <= high:
            accepted.append((a[2], b[2], low, high))
        if a[1] <= b[1]:
            i += 1
        else:
            j += 1
    return accepted


def tolerance(a, b, window):
    return [a[i] + b[i] * window for i in range(2)]


def certified_window(a, b):
    """Largest W with W < R(e(W)); R never increases with W."""
    low, high = 0.0, unique_range(PERIOD, a)[0]
    for _ in range(60):
        mid = (low + high) / 2
        if unique_range(PERIOD, tolerance(a, b, mid))[0] > mid:
            low = mid
        else:
            high = mid
    return low


# --- The period in atomic units agrees with the one in eV and angstrom.
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
for i in range(2):
    au = math.pi / sc.alpha / (ENERGY[i] / hartree * Q[i]) * bohr
    assert abs(au / PERIOD[i] - 1) < 1e-7

# --- Field matching against the quadratic; second root off the unit circle.
other_root = []
for i in range(2):
    d = np.linspace(0.0, 3 * PERIOD[i], 1501)
    rho = film_rho(i, d, INDEX[i])
    X, other = solve_X(rho, i)
    assert np.max(np.abs(X - np.exp(2j * ENERGY[i] * Q[i] * d / HBARC))) < 1e-8
    assert np.max(np.abs(film_rho(i, d + PERIOD[i], INDEX[i]) - rho)) < 1e-9
    other_root.append(np.min(np.abs(np.log(np.abs(other)))))
    assert other_root[i] > math.log(1.5)

# --- Range formula and merge against exhaustive scans of integer thicknesses.
for D, e in [((31, 23), (1, 1)), ((31, 23), (0, 2)), ((29, 24), (2, 1)),
             ((19, 30), (1, 3)), ((17, 13), (1, 2)), ((21, 16), (0, 0))]:
    d = np.arange(D[0] * D[1] + 1)
    smallest = math.inf
    for x1 in range(D[0]):
        m1 = np.rint((d - x1) / D[0]).astype(int)
        ok1 = np.abs(d - x1 - m1 * D[0]) <= e[0]
        for x2 in range(D[1]):
            m2 = np.rint((d - x2) / D[1]).astype(int)
            ok = ok1 & (np.abs(d - x2 - m2 * D[1]) <= e[1])
            dd, p1, p2 = d[ok], m1[ok], m2[ok]
            change = (np.diff(p1) != 0) | (np.diff(p2) != 0)
            if change.any():
                smallest = min(smallest, np.diff(dd)[change].min())
            found = {(p[0], p[1]) for p in resolve((x1, x2), D, e, int(d[-1]))}
            assert found == set(zip(p1.tolist(), p2.tolist()))
    assert smallest == unique_range(D, e)[0]


# --- Upper limit on the range set by the tolerance.
def range_limit(D, e):
    N = math.ceil(D[1] / (2 * (e[0] + e[1]))) - 1
    return N * D[0] + 2 * e[0]


for _ in range(300):
    D, e = rng.uniform(800, 2000, 2), rng.uniform(2, 90, 2)
    assert unique_range(D, e)[0] <= range_limit(D, e) + 1e-6

# --- Error bounds e = a + b*W from the stated bounds on Psi, Delta and index.
MARGIN = 1.02      # covers phases between grid points and second-order terms
phase = np.linspace(0, 2 * math.pi, 721)
a_tol, b_tol = [], []
for i in range(2):
    worst, slope = 0.0, 0.0
    for sn in (-1, 1):
        n_true = INDEX[i] + sn * D_INDEX
        q_true = q_of(n_true).real
        slope = max(slope, abs(q_true / Q[i] - 1))
        rho = film_rho(i, phase * HBARC / (2 * ENERGY[i] * q_true), n_true)
        for sp in (-1, 1):
            for sd in (-1, 1):
                bad = (np.tan(np.arctan(np.abs(rho)) + sp * D_PSI)
                       * np.exp(1j * (np.angle(rho) + sd * D_DELTA)))
                err = np.angle(solve_X(bad, i)[0] * np.exp(-1j * phase))
                worst = max(worst, np.max(np.abs(err)))
    a_tol.append(MARGIN * worst * PERIOD[i] / (2 * math.pi))
    b_tol.append(slope)

W_star = certified_window(a_tol, b_tol)
window = 0.999 * W_star
tol = tolerance(a_tol, b_tol, window)
R, slips = unique_range(PERIOD, tol)
assert R > window > TRUE_D
assert unique_range(PERIOD, tolerance(a_tol, b_tol, 1.001*W_star))[0] < 1.001*W_star


def measure(d, errors):
    """Simulated Psi, Delta and offsets; errors = (dPsi, dDelta, dn) per colour."""
    angles, x = [], []
    for i in range(2):
        dpsi, ddelta, dn = errors[i]
        rho = film_rho(i, d, INDEX[i] + dn)
        psi, delta = np.arctan(np.abs(rho)) + dpsi, np.angle(rho) + ddelta
        angles.append((math.degrees(psi), math.degrees(delta) % 360))
        x.append(float(offset(np.tan(psi) * np.exp(1j * delta), i)))
    return angles, x


# --- Random measurements over the certified window: one answer, the true one.
TRIALS = 1000
bounds = np.array([D_PSI, D_DELTA, D_INDEX])
for _ in range(TRIALS):
    d = rng.uniform(0, window)
    x = measure(d, rng.uniform(-1, 1, (2, 3)) * bounds)[1]
    answer = resolve(x, PERIOD, tol, window)
    assert len(answer) == 1
    assert answer[0][2] - 1e-6 <= d <= answer[0][3] + 1e-6

# --- Sharpness for fixed tolerances: two answers just past R, one before it.
sep = R + 1e-3
x_bad = [(sep - slips[i] * PERIOD[i]) / 2 for i in range(2)]
assert len(resolve(x_bad, PERIOD, tol, sep)) == 2
assert len(resolve(x_bad, PERIOD, tol, R - 1.0)) == 1

# --- Worked measurement with chosen errors inside the bounds.
chosen = [(math.radians(0.03), math.radians(-0.06), 0.002),
          (math.radians(-0.02), math.radians(0.05), -0.001)]
angles, x_meas = measure(TRUE_D, chosen)
answer = resolve(x_meas, PERIOD, tol, window)
assert len(answer) == 1
m_pair, high = answer[0][:2], answer[0][3]
centre = [x_meas[i] + m_pair[i] * PERIOD[i] for i in range(2)]
tol_d = tolerance(a_tol, b_tol, high)          # true thickness is below high
d_low = max(centre[i] - tol_d[i] for i in range(2))
d_high = min(centre[i] + tol_d[i] for i in range(2))
assert d_low <= TRUE_D <= d_high
cands = [[x_meas[i] + m * PERIOD[i] for m in range(200)
          if x_meas[i] + m * PERIOD[i] <= window] for i in range(2)]
false_gap, false_pair = min(
    (abs(u - v), (m, k)) for m, u in enumerate(cands[0])
    for k, v in enumerate(cands[1]) if (m, k) != m_pair)


# --- Effects outside the one-film model, inverted with the one-film model.
def flawed_offset(i, d, oxide=0.0, rough=0.0, tilt=0.0, k=0.0, dsub=0.0, width=0.0):
    nf = INDEX[i] + 1j * k
    half = 0.5 * (nf**2 + 1)                    # equal mixture of film and air
    n_rough = np.sqrt((half + np.sqrt(half**2 + 8 * nf**2)) / 4)
    layers = [(n_rough, rough), (nf, d), (1.46, oxide)]
    pp = ss = ps = 0
    for E in ENERGY[i] + width * np.linspace(-0.5, 0.5, 21):
        rp, rs = reflect(E, ANGLE + tilt, layers, SUBSTRATE[i] + dsub)
        pp, ss = pp + np.abs(rp)**2, ss + np.abs(rs)**2
        ps = ps + rp * np.conj(rs)
    return offset(np.sqrt(pp / ss) * np.exp(1j * np.angle(ps)), i)


effects = {"interface oxide 10 angstrom": dict(oxide=10.0),
           "surface roughness 10 angstrom": dict(rough=10.0),
           "incidence angle error 0.02 deg": dict(tilt=math.radians(0.02)),
           "film extinction index 0.001": dict(k=0.001),
           "substrate index error 0.02": dict(dsub=0.02),
           "bandwidth 0.005 eV": dict(width=0.005)}
shifts, everything = {}, {}
for name, flaw in effects.items():
    everything.update(flaw)
    shifts[name] = []
    for i in range(2):
        d = TRUE_D + PERIOD[i] * np.linspace(-0.5, 0.5, 241)
        ref = d + flaw.get("rough", 0.0) / 2
        s = wrap(flawed_offset(i, d, **flaw) - ref, PERIOD[i])
        shifts[name].append(np.max(np.abs(s)))
extra = [sum(s[i] for s in shifts.values()) for i in range(2)]
a_wide = [a_tol[i] + extra[i] for i in range(2)]
W_wide = certified_window(a_wide, b_tol)
x_all = [float(flawed_offset(i, TRUE_D, **everything)) for i in range(2)]
d_all = TRUE_D + everything["rough"] / 2
true_pair = tuple(round((d_all - x_all[i]) / PERIOD[i]) for i in range(2))
wide_answer = resolve(x_all, PERIOD, tolerance(a_wide, b_tol, window), window)
assert true_pair in [p[:2] for p in wide_answer]
narrow_answer = resolve(x_all, PERIOD, tol, window)

# --- Numbers for the text.
print(f"hbar*c = {HBARC:.3f} eV angstrom; incidence {math.degrees(ANGLE):.1f} deg")
for i in range(2):
    print(f"colour {i+1}: E = {ENERGY[i]:.2f} eV, film n = {INDEX[i]:.2f}, "
          f"substrate n = {SUBSTRATE[i]:.2f}")
    print(f"  q = {Q[i]:.4f}, period D = {PERIOD[i]:.2f} angstrom")
    print(f"  smallest |ln|X|| of second root = {other_root[i]:.2f}")
    print(f"  tolerance a = {a_tol[i]:.2f} angstrom, b = {b_tol[i]:.6f}")
    print(f"  tolerance e at window = {tol[i]:.2f} angstrom")
print(f"error bounds: Psi {math.degrees(D_PSI):.2f} deg, "
      f"Delta {math.degrees(D_DELTA):.2f} deg, film index {D_INDEX:.3f}")
beat = PERIOD[0] * PERIOD[1] / abs(PERIOD[0] - PERIOD[1])
print(f"beat length = {beat:.1f} angstrom")
print(f"certified window limit = {W_star:.1f} angstrom = {W_star/10:.1f} nm")
print(f"window used = {window:.1f} angstrom; R there = {R:.1f} angstrom")
print(f"slips setting R: {slips}, mismatch "
      f"{abs(slips[0]*PERIOD[0]-slips[1]*PERIOD[1]):.2f} angstrom")
print(f"pigeonhole limit on R = {range_limit(PERIOD, tol):.1f} angstrom")
print("fixed equal tolerances e1 = e2 (angstrom): range R (angstrom), slips")
for e in (1.0, 5.0, 10.0, 20.0, 35.0, 50.0):
    r, s = unique_range(PERIOD, (e, e))
    print(f"  e = {e:.0f}: R = {r:.1f}, slips {s}")
print(f"example: true thickness = {TRUE_D:.1f} angstrom")
for i in range(2):
    print(f"  colour {i+1}: Psi = {angles[i][0]:.3f} deg, "
          f"Delta = {angles[i][1]:.3f} deg, offset = {x_meas[i]:.2f} angstrom")
    print(f"    errors put in: Psi {math.degrees(chosen[i][0]):+.2f} deg, "
          f"Delta {math.degrees(chosen[i][1]):+.2f} deg, n {chosen[i][2]:+.3f}")
    print("    candidates (angstrom): " + " ".join(f"{c:.1f}" for c in cands[i]))
print(f"  accepted orders {m_pair}: {centre[0]:.2f} and {centre[1]:.2f} angstrom")
print(f"  mismatch {abs(centre[0]-centre[1]):.2f}, allowed {sum(tol):.2f} angstrom")
print(f"  nearest false pair {false_pair}: mismatch {false_gap:.2f} angstrom")
print(f"  thickness interval {d_low:.1f} to {d_high:.1f} angstrom "
      f"= {d_low/10:.2f} to {d_high/10:.2f} nm")
print(f"random measurements resolved correctly: {TRIALS}")
print("neglected effects, worst apparent shift, colours 1 and 2 (angstrom)")
for name, s in shifts.items():
    print(f"  {name}: {s[0]:.2f}, {s[1]:.2f}")
print(f"  sum: {extra[0]:.2f}, {extra[1]:.2f}")
print(f"window limit with these added = {W_wide:.1f} angstrom = {W_wide/10:.1f} nm")
print(f"all effects at once, true orders {true_pair}; accepted orders:")
print(f"  original tolerances {[p[:2] for p in narrow_answer]}")
print(f"  widened tolerances {[p[:2] for p in wide_answer]}")
print("no test failed")
```

It prints:

```
hbar*c = 1973.270 eV angstrom; incidence 70.0 deg
colour 1: E = 1.96 eV, film n = 2.30, substrate n = 3.88+0.02j
  q = 2.0993, period D = 1506.64 angstrom
  smallest |ln|X|| of second root = 1.48
  tolerance a = 1.37 angstrom, b = 0.001566
  tolerance e at window = 22.56 angstrom
colour 2: E = 2.33 eV, film n = 2.35, substrate n = 4.15+0.04j
  q = 2.1539, period D = 1235.22 angstrom
  smallest |ln|X|| of second root = 1.39
  tolerance a = 1.05 angstrom, b = 0.001520
  tolerance e at window = 21.61 angstrom
error bounds: Psi 0.05 deg, Delta 0.10 deg, film index 0.003
beat length = 6856.8 angstrom
certified window limit = 13544.2 angstrom = 1354.4 nm
window used = 13530.7 angstrom; R there = 13544.2 angstrom
slips setting R: (9, 11), mismatch 27.70 angstrom
pigeonhole limit on R = 19631.5 angstrom
fixed equal tolerances e1 = e2 (angstrom): range R (angstrom), slips
  e = 1: R = 335979.0, slips (223, 272)
  e = 5: R = 61762.3, slips (41, 50)
  e = 10: R = 13567.5, slips (9, 11)
  e = 20: R = 13547.5, slips (9, 11)
  e = 35: R = 7463.2, slips (5, 6)
  e = 50: R = 6076.1, slips (4, 5)
example: true thickness = 5200.0 angstrom
  colour 1: Psi = 27.563 deg, Delta = 342.590 deg, offset = 685.24 angstrom
    errors put in: Psi +0.03 deg, Delta -0.06 deg, n +0.002
    candidates (angstrom): 685.2 2191.9 3698.5 5205.2 6711.8 8218.4 9725.1 11231.7 12738.4
  colour 2: Psi = 16.950 deg, Delta = 263.269 deg, offset = 256.67 angstrom
    errors put in: Psi -0.02 deg, Delta +0.05 deg, n -0.001
    candidates (angstrom): 256.7 1491.9 2727.1 3962.3 5197.6 6432.8 7668.0 8903.2 10138.5 11373.7 12608.9
  accepted orders (3, 4): 5205.16 and 5197.57 angstrom
  mismatch 7.60, allowed 44.17 angstrom
  nearest false pair (8, 10): mismatch 129.46 angstrom
  thickness interval 5195.6 to 5206.5 angstrom = 519.56 to 520.65 nm
random measurements resolved correctly: 1000
neglected effects, worst apparent shift, colours 1 and 2 (angstrom)
  interface oxide 10 angstrom: 10.48, 10.24
  surface roughness 10 angstrom: 4.67, 4.49
  incidence angle error 0.02 deg: 0.68, 0.55
  film extinction index 0.001: 0.37, 0.27
  substrate index error 0.02: 0.11, 0.10
  bandwidth 0.005 eV: 0.01, 0.00
  sum: 16.31, 15.66
window limit with these added = 8600.4 angstrom = 860.0 nm
all effects at once, true orders (3, 4); accepted orders:
  original tolerances [(3, 4)]
  widened tolerances [(3, 4)]
no test failed
```
